# Why does my RPA plasmon formula give a positive correlation energy?: a program that tests the result

```python
"""
Result under test (direct RPA, closed shell, real orbitals):
    E_c = 1/2 (sum of RPA energies - trace of the Tamm-Dancoff matrix A)
and NOT
    F   = 1/2 (sum of RPA energies - sum of orbital gaps) = E_c + 1/2 Tr K.
Symbols: gaps = e_a - e_i;  K = 2 (ia|jb), singlet channel;  A = gaps + K;
B = K;  lam = coupling strength;  chi = response matrix at imaginary frequency.
Algebra is in atomic units, printed numbers are in eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, ao2mo

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10   # in angstrom


def mean_field(atom, basis):
    """Hartree-Fock object, orbital gaps and Coulomb matrix K."""
    mol = gto.M(atom=atom, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    gaps = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
    ovov = ao2mo.kernel(mol, [occ, vir, occ, vir], compact=False)
    K = 2 * ovov.reshape(gaps.size, gaps.size)
    return mf, gaps, (K + K.T) / 2


def rpa_energies(gaps, K, lam=1.0):
    root = np.sqrt(gaps)
    M = np.diag(gaps**2) + 2 * lam * root[:, None] * K * root[None, :]
    return np.sqrt(np.linalg.eigvalsh(M))


def believed(gaps, K, lam=1.0):
    return 0.5 * (rpa_energies(gaps, K, lam).sum() - gaps.sum())


def plasmon(gaps, K, lam=1.0):
    tda_trace = gaps.sum() + lam * np.trace(K)
    return 0.5 * (rpa_energies(gaps, K, lam).sum() - tda_trace)


# ---- One transition: compare with a diagonalized boson Hamiltonian ----
gap1, k1 = 10.0, 2.0                                  # eV
omega1 = np.sqrt(gap1**2 + 2 * gap1 * k1)
f1 = 0.5 * (omega1 - gap1)
ec1 = 0.5 * (omega1 - gap1 - k1)
b = np.diag(np.sqrt(np.arange(1.0, 80.0)), 1)
H = (gap1 + k1) * b.T @ b + 0.5 * k1 * (b.T @ b.T + b @ b)
levels = np.linalg.eigvalsh(H)
assert abs(H[0, 0]) < 1e-14
assert abs(levels[0] - ec1) < 1e-8
assert abs(levels[0] - f1) > 0.5
assert abs(levels[1] - levels[0] - omega1) < 1e-8
print("ONE TRANSITION")
print(f"gap = {gap1:.1f} eV, K = {k1:.1f} eV")
print(f"RPA energy = {omega1:.4f} eV")
print(f"Tamm-Dancoff energy = {gap1 + k1:.4f} eV")
print(f"believed formula F = {f1:.4f} eV")
print(f"plasmon formula E_c = {ec1:.4f} eV")
print(f"second-order estimate -K^2/(4 gap) = {-k1**2/(4*gap1):.4f} eV")
print(f"boson Hamiltonian ground energy = {levels[0]:.4f} eV")

# ---- Water molecule ----
r_oh, angle = 0.96, 105.0                             # angstrom, degrees
t = np.radians(angle)
atoms = [["O", (0, 0, 0)], ["H", (r_oh, 0, 0)],
         ["H", (r_oh * np.cos(t), r_oh * np.sin(t), 0)]]
mf, gaps, K = mean_field(atoms, "cc-pvdz")
n = gaps.size
omega = rpa_energies(gaps, K)
tda = np.linalg.eigvalsh(np.diag(gaps) + K)
F, Ec, half_trace = believed(gaps, K), plasmon(gaps, K), 0.5 * np.trace(K)
assert np.linalg.eigvalsh(K)[0] > -1e-10
assert np.all(omega - np.sort(gaps) > -1e-9)
assert F > 0 > Ec

# Definition: coupling-strength and frequency integral of the response
x, wx = np.polynomial.legendre.leggauss(48)
freq = 3.0 * (1 + x) / (1 - x)
wfreq = wx * 6.0 / (1 - x)**2
y, wy = np.polynomial.legendre.leggauss(8)
part_lam = part_zero = 0.0
for w, ww in zip(freq, wfreq):
    chi0 = np.diag(-2 * gaps / (gaps**2 + w**2))
    part_zero -= ww / (2 * np.pi) * np.sum(K * chi0)
    for lam, wl in zip((y + 1) / 2, wy / 2):
        chi = np.linalg.solve(np.eye(n) - lam * chi0 @ K, chi0)
        part_lam -= wl * ww / (2 * np.pi) * np.sum(K * chi)
assert abs(part_lam - F) < 1e-6
assert abs(part_zero - half_trace) < 1e-6
assert abs(part_lam - part_zero - Ec) < 1e-6

# Full spin-orbital RPA matrix: triplets must add nothing
V = np.kron(np.ones((2, 2)), K / 2)
A_spin = np.diag(np.tile(gaps, 2)) + V
ev = np.linalg.eigvals(np.block([[A_spin, V], [-V, -A_spin]]))
assert np.max(np.abs(ev.imag)) < 1e-5
positive = ev.real[ev.real > 0]
assert positive.size == 2 * n
Ec_spin = 0.5 * (positive.sum() - np.trace(A_spin))
assert abs(Ec_spin - Ec) < 1e-6

# First-order term = exchange energy + self-interaction over all orbitals
dm = mf.make_rdm1()
closure = np.linalg.inv(mf.get_ovlp())
exchange = -0.25 * np.sum(dm * mf.get_k(mf.mol, dm))
self_term = 0.5 * np.sum(dm * mf.get_k(mf.mol, closure))
assert abs(self_term + exchange - half_trace) < 1e-6

# Orders in the coupling strength, by finite differences
h = 0.01
slope_F = (believed(gaps, K, h) - believed(gaps, K, -h)) / (2 * h)
slope_Ec = (plasmon(gaps, K, h) - plasmon(gaps, K, -h)) / (2 * h)
curv_Ec = (plasmon(gaps, K, h) + plasmon(gaps, K, -h)) / (2 * h**2)
second = -2 * np.sum((K / 2)**2 / (gaps[:, None] + gaps[None, :]))
assert abs(slope_F / half_trace - 1) < 1e-3
assert abs(slope_Ec) < 1e-3 * half_trace
assert abs(curv_Ec / second - 1) < 2e-3

print("WATER, Hartree-Fock orbitals, cc-pVDZ")
print(f"O-H = {r_oh:.2f} angstrom, angle = {angle:.0f} degrees")
print(f"singlet transitions = {n}")
print(f"sum of orbital gaps = {gaps.sum()*EV:.3f} eV")
print(f"sum of Tamm-Dancoff energies = {tda.sum()*EV:.3f} eV")
print(f"sum of RPA energies = {omega.sum()*EV:.3f} eV")
print(f"half trace of K = {half_trace*EV:.3f} eV")
print(f"believed formula F = {F*EV:.3f} eV = {F:.5f} hartree")
print(f"plasmon formula E_c = {Ec*EV:.3f} eV = {Ec:.5f} hartree")
print(f"integral, chi_lam part = {part_lam*EV:.3f} eV")
print(f"integral, chi_0 part = {part_zero*EV:.3f} eV")
print(f"integral, difference = {(part_lam-part_zero)*EV:.3f} eV")
print(f"spin-orbital RPA matrix, E_c = {Ec_spin*EV:.3f} eV")
print(f"exchange energy = {exchange*EV:.3f} eV")
print(f"self-interaction over all orbitals = {self_term*EV:.3f} eV")
print(f"slope of F at zero coupling = {slope_F*EV:.3f} eV")
print(f"second-order term of E_c, sum = {second*EV:.3f} eV")
print(f"second-order term of E_c, differences = {curv_Ec*EV:.3f} eV")

# ---- Helium atom: growth with the basis ----
print("HELIUM, Hartree-Fock orbitals")
series = []
for basis in ("cc-pvdz", "cc-pvtz", "cc-pvqz", "cc-pv5z"):
    mf_he, g, k = mean_field("He 0 0 0", basis)
    lmax = max(mf_he.mol.bas_angular(i) for i in range(mf_he.mol.nbas))
    series.append((believed(g, k), plasmon(g, k)))
    print(f"{basis}: largest l = {lmax}, F = {series[-1][0]*EV:.3f} eV, "
          f"E_c = {series[-1][1]*EV:.3f} eV")
steps = np.diff(np.array(series), axis=0)
assert np.all(steps[:, 0] > 0)
assert np.all(np.diff(np.abs(steps[:, 1])) < 0)
assert steps[-1, 0] > 10 * abs(steps[-1, 1])

# ---- Each complete shell with l >= 1 adds <1/r> to the half trace ----
decay, box = 3.0, 5.0                                # 1/angstrom, angstrom
zeta, R = decay * BOHR, box / BOHR
r = np.linspace(0, R, 12001)[1:]
u = 2 * zeta**1.5 * r * np.exp(-zeta * r)
mean_inverse_r = trapezoid(u**2 / r, r)
print("SHELL SUMS, model 1s orbital")
print(f"decay constant = {decay:.1f} 1/angstrom, box = {box:.1f} angstrom")
print(f"mean of 1/r = {mean_inverse_r*EV:.3f} eV")
n_small, n_large = 300, 600
for l in (1, 2):
    terms = []
    for q in range(1, n_large + 1):
        f = u * np.sqrt(2 / R) * np.sin(q * np.pi * r / R)
        inner = cumulative_trapezoid(r**l * f, r, initial=0)
        terms.append(2 * trapezoid(f * r**(-l - 1.0) * inner, r))
    s1, s2 = sum(terms[:n_small]), sum(terms)
    limit = 2 * s2 - s1          # removes the 1/n tail of the radial sum
    assert s1 < s2 < mean_inverse_r
    assert abs(limit / mean_inverse_r - 1) < 0.01
    print(f"l = {l}: {n_small} functions {s1*EV:.3f} eV, "
          f"{n_large} functions {s2*EV:.3f} eV, limit {limit*EV:.2f} eV")

print("success")
```

Printed output:

```
ONE TRANSITION
gap = 10.0 eV, K = 2.0 eV
RPA energy = 11.8322 eV
Tamm-Dancoff energy = 12.0000 eV
believed formula F = 0.9161 eV
plasmon formula E_c = -0.0839 eV
second-order estimate -K^2/(4 gap) = -0.1000 eV
boson Hamiltonian ground energy = -0.0839 eV
WATER, Hartree-Fock orbitals, cc-pVDZ
O-H = 0.96 angstrom, angle = 105 degrees
singlet transitions = 95
sum of orbital gaps = 17278.797 eV
sum of Tamm-Dancoff energies = 17468.817 eV
sum of RPA energies = 17456.225 eV
half trace of K = 95.010 eV
believed formula F = 88.714 eV = 3.26019 hartree
plasmon formula E_c = -6.296 eV = -0.23137 hartree
integral, chi_lam part = 88.714 eV
integral, chi_0 part = 95.010 eV
integral, difference = -6.296 eV
spin-orbital RPA matrix, E_c = -6.296 eV
exchange energy = -244.189 eV
self-interaction over all orbitals = 339.199 eV
slope of F at zero coupling = 95.011 eV
second-order term of E_c, sum = -8.303 eV
second-order term of E_c, differences = -8.303 eV
HELIUM, Hartree-Fock orbitals
cc-pvdz: largest l = 1, F = 19.908 eV, E_c = -1.234 eV
cc-pvtz: largest l = 2, F = 41.621 eV, E_c = -1.605 eV
cc-pvqz: largest l = 3, F = 64.850 eV, E_c = -1.727 eV
cc-pv5z: largest l = 4, F = 88.203 eV, E_c = -1.775 eV
SHELL SUMS, model 1s orbital
decay constant = 3.0 1/angstrom, box = 5.0 angstrom
mean of 1/r = 43.199 eV
l = 1: 300 functions 41.929 eV, 600 functions 42.555 eV, limit 43.18 eV
l = 2: 300 functions 41.132 eV, 600 functions 42.138 eV, limit 43.15 eV
success
```
